# How a dc voltage divides between two equal plasma sheaths: a numerical check

```python
"""
Result under test: two equal electrodes bound a plasma, with dc voltage V between them.
The sheath drop phi_1 at the positive electrode lies below the floating drop phi_f by
    phi_f - phi_1 = (kTe/e) ln[2 / (1 + exp(-eV/kTe))]  ->  (kTe/e) ln 2  at large V.
Symbols: Te electron temperature, n_s sheath-edge density, u_B = sqrt(kTe/M) Bohm speed,
M ion mass, m electron mass, J_i = e n_s u_B ion current density,
phi_2 = phi_1 + V sheath drop at the negative electrode.
In the numerical solvers, drops are in units of kTe/e and, in the current balances, speeds in sqrt(kTe/m).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc

# Inputs of the example (argon, rough regime of an inductively coupled reactor)
Te = 3.0                    # eV, so kTe/e = 3 V
edge_density = 1e16         # m^-3
pressure_mtorr = 5.0
gas_temperature = 300.0     # K
gap = 0.10                  # m
bias_max = 200.0            # V
argon_mass = 39.948 * const.atomic_mass
# Rough inputs used only to size neglected effects
ion_cross_section = 1e-18          # m^2, ion-neutral collisions
ionization_cross_section = 2.5e-20 # m^2, electrons of 100 to 200 eV
electron_rate = 1e-13              # m^3/s, momentum transfer
secondary_yield = 0.1              # electrons per ion
tail_ratio = 0.7                   # tail temperature / bulk temperature
tail_start = 8.0                   # eV

e, m = const.e, const.m_e
bohm_speed = np.sqrt(e * Te / argon_mass)
ion_flux_unit = np.sqrt(m / argon_mass)   # u_B in units of sqrt(kTe/m)


def electron_flux(drop, knee=np.inf, tail=1.0):
    """Flux over a retarding drop, integrated from the velocity distribution."""
    def weight(v):
        energy = 0.5 * v * v
        return np.exp(-min(energy, knee) - max(energy - knee, 0.0) / tail)
    norm = 2 * quad(weight, 0, 12, epsabs=0, epsrel=1e-9, limit=200)[0]
    cut = np.sqrt(2 * drop)
    flux = quad(lambda v: v * weight(v), cut, cut + 12,
                epsabs=0, epsrel=1e-9, limit=200)[0]
    return flux / norm


def floating_drop(ion_factor=1.0, **tail):
    return brentq(lambda d: electron_flux(d, **tail) - ion_factor * ion_flux_unit,
                  0, 15, xtol=1e-12)


def positive_drop(bias, area_ratio=1.0, ion_factor=1.0, **tail):
    """Root of the total current; area_ratio = negative area / positive area."""
    def net(d):
        electrons = (electron_flux(d, **tail)
                     + area_ratio * electron_flux(d + bias, **tail))
        return electrons - (1 + area_ratio) * ion_factor * ion_flux_unit
    return brentq(net, 0, 15, xtol=1e-12)


# Electron flux: velocity integral against (1/4) n vbar exp(-e phi/kTe)
mean_speed_unit = np.sqrt(8 / np.pi)
for drop in (0.0, 1.0, 4.0, 20.0):
    assert np.isclose(electron_flux(drop), 0.25 * mean_speed_unit * np.exp(-drop),
                      rtol=1e-7)

# Floating drop: root against closed formula
float_unit = floating_drop()
assert abs(float_unit - 0.5 * np.log(argon_mass / (2 * np.pi * m))) < 1e-7

# Biased pair: root of the current balance against the derived formulas
biases = [0.0, 3.0, 6.0, 15.0, bias_max]
rows = []
for bias in biases:
    v = bias / Te
    drop = positive_drop(v)
    lowering = float_unit - drop
    current = electron_flux(drop) / ion_flux_unit - 1   # in units of J_i
    assert abs(lowering - np.log(2 / (1 + np.exp(-v)))) < 1e-7
    assert abs(current - np.tanh(v / 2)) < 1e-6
    rows.append((bias, drop * Te, drop * Te + bias, lowering * Te, current))
lowerings = [row[3] for row in rows]
assert all(b > a for a, b in zip(lowerings, lowerings[1:]))
assert all(x < Te * np.log(2) for x in lowerings[:-1])
assert abs(lowerings[-1] - Te * np.log(2)) < 1e-6

# A common factor in both ion fluxes moves phi_f but not the lowering
large = bias_max / Te
reduced_float = floating_drop(ion_factor=0.6)
assert reduced_float > float_unit + 0.4
assert abs(reduced_float - positive_drop(large, ion_factor=0.6) - np.log(2)) < 1e-7

# Unequal areas change the limit
area_ratio = 3.0
area_lowering = float_unit - positive_drop(large, area_ratio=area_ratio)
assert abs(area_lowering - np.log(1 + area_ratio)) < 1e-7

# A colder tail: the lowering follows the tail temperature
tail = dict(knee=tail_start / Te, tail=tail_ratio)
tail_float = floating_drop(**tail)
tail_positive = positive_drop(large, **tail)
assert tail_positive > tail_start / Te
tail_lowering = tail_float - tail_positive
assert abs(tail_lowering - tail_ratio * np.log(2)) < 1e-6

# Ion flux at the wall from ion continuity, ion momentum and Poisson's equation.
# Lengths in u_B / (ionization frequency), density in the centre density, eta = -e phi/kTe.
# Ions are born at rest and do not collide; their spread of speeds is neglected.
# The start is the quasineutral solution.
centre_density = 2 * edge_density
debye_centre = np.sqrt(const.epsilon_0 * Te / (e * centre_density))
length_unit = (gap / 2) / (np.pi / 2 - 1)
eps = debye_centre / length_unit


def plasma_and_sheath(x, y):
    flux, momentum, eta, slope = y
    ions = flux * flux / momentum
    electrons = np.exp(-eta)
    return [electrons, ions * slope, slope, (ions - electrons) / eps**2]


def wall_event(eta_wall, stop):
    def event(x, y):
        return y[2] - eta_wall
    event.terminal = stop
    event.direction = 1
    return event


u0 = 0.02
start = [u0 / (1 + u0**2), u0**2 / (1 + u0**2), np.log(1 + u0**2), 2 * u0 / (1 - u0**2)]
eta_positive = rows[-1][1] / Te + np.log(2)   # ln 2 here: centre to sheath edge
eta_negative = rows[-1][2] / Te + np.log(2)
solution = solve_ivp(plasma_and_sheath, (2 * np.arctan(u0) - u0, 2.0), start,
                     method="DOP853", rtol=1e-8, atol=1e-11,
                     events=[wall_event(eta_positive, False), wall_event(eta_negative, True)])
assert solution.status == 1
flux_positive = solution.y_events[0][0][0]
flux_negative = solution.y_events[1][0][0]
flux_change = flux_negative / flux_positive - 1
extra_sheath = (solution.t_events[1][0] - solution.t_events[0][0]) * length_unit
assert abs(flux_change) < 0.01            # wall voltage hardly alters the ion flux
assert abs(flux_positive / 0.5 - 1) < 0.08   # finite Debye length shifts it slightly

# Sizes of neglected effects
ion_current = e * edge_density * bohm_speed
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temperature)
ion_path = 1 / (gas_density * ion_cross_section)
conductivity = e**2 * edge_density / (m * gas_density * electron_rate)
resistive_drop = ion_current * gap / conductivity
fast_lowering = Te * np.log((2 + secondary_yield) / (1 + secondary_yield))
ionizations = gas_density * ionization_cross_section * gap
missing_fraction = 0.5 * erfc(np.sqrt(rows[-1][1] / Te))
assert resistive_drop < 0.1 * Te
assert secondary_yield * ionizations < 1

print(f"Electron temperature: {Te:.1f} eV")
print(f"Sheath-edge density: {edge_density * 1e-6:.1e} cm^-3")
print(f"Argon pressure: {pressure_mtorr:.1f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Electrode gap: {gap * 100:.1f} cm")
print(f"Mass ratio M/m: {argon_mass / m:.0f}")
print(f"Bohm speed: {bohm_speed / 1000:.3f} km/s")
print(f"Ion current density J_i: {ion_current * 0.1:.3f} mA/cm^2")
print(f"Floating drop: {float_unit * Te:.3f} V")
print(f"Floating drop in units of kTe/e: {float_unit:.3f}")
print(f"Limit (kTe/e) ln 2: {Te * np.log(2):.3f} V")
print("Columns: V (V), phi_1 (V), phi_2 (V), lowering (V), J (mA/cm^2)")
for bias, phi1, phi2, lowering, current in rows:
    print(f"{bias:6.1f} {phi1:8.3f} {phi2:8.3f} {lowering:7.3f} "
          f"{abs(current) * ion_current * 0.1:7.3f}")
print(f"Lowering for area ratio A_2/A_1 = {area_ratio:.0f}: {area_lowering * Te:.3f} V")
print("Ion flux to wall / (centre density x Bohm speed), collisionless model:")
print(f"  at positive electrode: {flux_positive:.4f}")
print(f"  at negative electrode: {flux_negative:.4f}")
print(f"  relative difference: {flux_change:.1e}")
print("Neglected effects at the largest voltage (rough inputs):")
print(f"Tail temperature: {tail_ratio * Te:.2f} eV above {tail_start:.1f} eV")
print(f"Floating drop with cold tail: {tail_float * Te:.2f} V")
print(f"Lowering with cold tail: {tail_lowering * Te:.2f} V")
print(f"Secondary yield: {secondary_yield:.2f} electrons per ion")
print(f"Lowering if fast secondaries reach positive electrode and release no electrons there: {fast_lowering:.2f} V")
print(f"Ionization cross section: {ionization_cross_section * 1e4:.1e} cm^2")
print(f"Ionizations per secondary in one crossing: {ionizations:.2f}")
print(f"Yield x ionizations (well above 1 needed to self-sustain): {secondary_yield * ionizations:.3f}")
print(f"Electron collision rate coefficient: {electron_rate * 1e6:.1e} cm^3/s")
print(f"Resistive drop across plasma at sheath-edge density: {resistive_drop:.3f} V")
print(f"Missing fraction of Maxwellian at positive electrode: {missing_fraction:.4f}")
print(f"Extra thickness of negative sheath, collisionless model: {extra_sheath * 1000:.2f} mm")
print(f"Ion-neutral cross section: {ion_cross_section * 1e4:.1e} cm^2")
print(f"Ion mean free path: {ion_path * 1000:.2f} mm")
print("PASS")
```

It prints:

```
Electron temperature: 3.0 eV
Sheath-edge density: 1.0e+10 cm^-3
Argon pressure: 5.0 mTorr
Gas temperature: 300 K
Electrode gap: 10.0 cm
Mass ratio M/m: 72821
Bohm speed: 2.692 km/s
Ion current density J_i: 0.431 mA/cm^2
Floating drop: 14.037 V
Floating drop in units of kTe/e: 4.679
Limit (kTe/e) ln 2: 2.079 V
Columns: V (V), phi_1 (V), phi_2 (V), lowering (V), J (mA/cm^2)
   0.0   14.037   14.037   0.000   0.000
   3.0   12.897   15.897   1.140   0.199
   6.0   12.338   18.338   1.699   0.328
  15.0   11.978   26.978   2.059   0.426
 200.0   11.957  211.957   2.079   0.431
Lowering for area ratio A_2/A_1 = 3: 4.159 V
Ion flux to wall / (centre density x Bohm speed), collisionless model:
  at positive electrode: 0.5063
  at negative electrode: 0.5063
  relative difference: 1.7e-05
Neglected effects at the largest voltage (rough inputs):
Tail temperature: 2.10 eV above 8.0 eV
Floating drop with cold tail: 11.49 V
Lowering with cold tail: 1.46 V
Secondary yield: 0.10 electrons per ion
Lowering if fast secondaries reach positive electrode and release no electrons there: 1.94 V
Ionization cross section: 2.5e-16 cm^2
Ionizations per secondary in one crossing: 0.40
Yield x ionizations (well above 1 needed to self-sustain): 0.040
Electron collision rate coefficient: 1.0e-07 cm^3/s
Resistive drop across plasma at sheath-edge density: 0.025 V
Missing fraction of Maxwellian at positive electrode: 0.0024
Extra thickness of negative sheath, collisionless model: 2.60 mm
Ion-neutral cross section: 1.0e-14 cm^2
Ion mean free path: 6.21 mm
PASS
```
